# Comment: a bent Arrhenius plot does not establish a structural transition: test program

```python
# RESULT UNDER TEST: in an acceptor-doped fluorite oxide of one fixed structure,
# dissociation of dopant-vacancy pairs smoothly bends ln(sigma*T) against 1/T.
#   x : dopants per cation          c : all vacancies per cation (x/2 if trivalent)
#   v, p, d : free vacancies, pairs, bare dopants per cation
#   K = p/(v d) = 4 exp(Ea/kT)      y = K c
#   slope = -k d ln(sigma T)/d(1/T) = Em + Ea/(1 + v/p + v/d)
#   trivalent: slope = Em + Ea q,   q = (1 + (y-1)/sqrt(1+6y+y^2))/2
# Energies in eV, temperatures in K, lengths in nm unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import gammaln

kB = sc.k / sc.e
R = sc.R
Em, Ea, x = 0.65, 0.40, 0.002
a_lat, nu, eps_r = 0.541, 1.0e13, 25.0
jump = a_lat / 2
cation_density = 4 / a_lat**3            # per nm^3
T_cold, T_mid, T_hot = 500.0, 750.0, 1000.0


def assoc_K(T):
    return 4 * np.exp(Ea / (kB * T))


def free_vac(T, dop=x, ratio=0.5):
    """Positive root of the mass-action quadratic; ratio = vacancies per dopant."""
    K, c = assoc_K(T), ratio * dop
    b = dop - c + 1 / K
    return 2 * (c / K) / (b + np.sqrt(b * b + 4 * c / K))


def populations(T, dop=x, ratio=0.5):
    v = free_vac(T, dop, ratio)
    p = ratio * dop - v
    return v, p, dop - p


def slope_general(T, dop=x, ratio=0.5):
    v, p, d = populations(T, dop, ratio)
    return Em + Ea / (1 + v / p + v / d)


def turned_fraction(T, dop=x):
    y = assoc_K(T) * dop / 2
    return 0.5 * (1 + (y - 1) / np.sqrt(1 + 6 * y + y * y))


def diffusivity_cm2(T):
    return (jump * 1e-7)**2 * nu * np.exp(-Em / (kB * T))


def sigma(T, dop=x):
    """Bulk ionic conductivity in S/cm."""
    n_cm3 = cation_density * 1e21 * free_vac(T, dop)
    return n_cm3 * 4 * sc.e * diffusivity_cm2(T) / (kB * T)


# --- explicit canonical sum over the number of pairs on a finite crystal ---
n_cat = 10**6


def canonical(T, n_dop, n_vac):
    """Mean free vacancies and variance of the pair number, both per cation."""
    m = np.arange(0, min(n_dop, n_vac) + 1)
    far_sites = 2 * n_cat - 8 * n_dop
    f = n_vac - m
    logw = (-gammaln(m + 1) - gammaln(n_dop - m + 1) + m * np.log(8.0)
            - gammaln(f + 1) - gammaln(far_sites - f + 1) + m * Ea / (kB * T))
    w = np.exp(logw - logw.max())
    w /= w.sum()
    mean = (w * m).sum()
    return (n_vac - mean) / n_cat, (w * (m - mean)**2).sum() / n_cat


def canonical_slope(T, n_dop, n_vac):
    h = 1e-3 / T
    lo = canonical(1 / (1 / T - h), n_dop, n_vac)[0]
    hi = canonical(1 / (1 / T + h), n_dop, n_vac)[0]
    return Em - kB * (np.log(hi) - np.log(lo)) / (2 * h)


def excess_heat(T):
    """Molar excess heat capacity of pair dissociation, J/(mol K)."""
    v, p, d = populations(T)
    return R * (Ea / (kB * T))**2 / (1 / p + 1 / v + 1 / d)


n_dop = int(round(x * n_cat))
worst_v = worst_slope = 0.0
for T in (T_cold, T_mid, T_hot):
    v_sum, var_sum = canonical(T, n_dop, n_dop // 2)
    # the finite sum excludes 8x/2 = 0.8 % of the anion sites, the formula does not
    worst_v = max(worst_v, abs(v_sum / free_vac(T) - 1))
    tri = canonical_slope(T, n_dop, n_dop // 2)
    worst_slope = max(worst_slope, abs(tri - Em - Ea * turned_fraction(T)),
                      abs(tri - slope_general(T)))
    div = canonical_slope(T, n_dop // 2, n_dop // 2)
    worst_slope = max(worst_slope, abs(div - slope_general(T, x / 2, 1.0)))
    heat_sum = R * (Ea / (kB * T))**2 * var_sum
    assert abs(heat_sum / excess_heat(T) - 1) < 0.015
assert worst_v < 0.012
assert worst_slope < 0.002

# --- midpoint and width of the bend from numerical differentiation ---


def numeric_fraction(u):
    h = 1e-4 * u
    dln = np.log(free_vac(1 / (u + h))) - np.log(free_vac(1 / (u - h)))
    return -kB * dln / (2 * h) / Ea


def u_at(q):
    return brentq(lambda u: numeric_fraction(u) - q, 1 / 5000, 1 / 300, xtol=1e-12)


def bend_T(dop):
    return Ea / (kB * np.log(1 / (2 * dop)))


width_formula = 2 * kB / Ea * np.arccosh((1 + 3 * 0.64) / (1 - 0.64))
u10, u50, u90 = u_at(0.1), u_at(0.5), u_at(0.9)
assert abs(1 / u50 - bend_T(x)) < 0.1
assert abs((u90 - u10) / width_formula - 1) < 1e-4

# --- limits: cold slope for both valences, cold conductivity against doping ---
assert abs(slope_general(300.0) - Em - Ea) < 0.002
assert abs(slope_general(300.0, x / 2, 1.0) - Em - Ea / 2) < 0.003
assert abs(sigma(300.0, 2 * x) / sigma(300.0) - 1) < 0.01

# --- exact diffusion of one vacancy on a periodic anion lattice with one trap ---


def trap_diffusion(T, L=10):
    """D/D0 by linear solve; hops inside the trap have the free barrier Em."""
    boltz = np.exp(Ea / (kB * T))
    n = L**3
    index = np.arange(n).reshape(L, L, L)
    trap = np.zeros((L, L, L), bool)
    trap[4:6, 4:6, 4:6] = True
    lap, drive = np.zeros((n, n)), np.zeros(n)
    bonds_x = None
    for axis in range(3):
        i = index.ravel()
        j = np.roll(index, -1, axis).ravel()
        both = (trap & np.roll(trap, -1, axis)).ravel()
        g = np.where(both, boltz, 1.0)
        np.add.at(lap, (i, i), g)
        np.add.at(lap, (j, j), g)
        np.add.at(lap, (i, j), -g)
        np.add.at(lap, (j, i), -g)
        if axis == 0:
            np.add.at(drive, i, g)
            np.add.at(drive, j, -g)
            bonds_x = (i, j, g)
    phi = np.zeros(n)
    phi[1:] = np.linalg.solve(lap[1:, 1:], drive[1:])
    i, j, g = bonds_x
    total_weight = n - 8 + 8 * boltz
    d_ratio = (g * (1 + phi[j] - phi[i])).sum() / total_weight
    return d_ratio, (n - 8) / total_weight


D_ratio, lattice_free = trap_diffusion(700.0)
# the trap region is 0.8 % of the sites, so corrections of a few per cent are due
assert lattice_free < 0.2 and abs(D_ratio / lattice_free - 1) < 0.05

# --- the tempting misreading: two straight lines through a smooth curve ---


def two_lines(T_lo, T_hi, curve):
    u = np.linspace(1 / T_hi, 1 / T_lo, 61)
    data = curve(1 / u)
    best = None
    for ub in np.linspace(u[3], u[-4], 400):
        A = np.column_stack([np.ones_like(u), 1e3 * (u - u[0]),
                             1e3 * np.maximum(0, u - ub)])
        coef = np.linalg.lstsq(A, data, rcond=None)[0]
        res = data - A @ coef
        if best is None or res @ res < best[0]:
            best = (res @ res, 1 / ub, np.abs(res).max(),
                    -1e3 * kB * coef[1], -1e3 * kB * (coef[1] + coef[2]))
    return best[1:]


def smooth_curve(T):
    return np.log(sigma(T) * T)


T_kink = 720.0


def kinked_curve(T):
    du = 1 / T - 1 / T_kink
    return -np.where(du > 0, Em + Ea, Em) * du / kB


full = two_lines(T_cold, T_hot, smooth_curve)
low_win = two_lines(500.0, 800.0, smooth_curve)
high_win = two_lines(650.0, 1000.0, smooth_curve)
kink_low = two_lines(500.0, 800.0, kinked_curve)
kink_high = two_lines(650.0, 1000.0, kinked_curve)
assert high_win[0] - low_win[0] > 80
assert abs(kink_low[0] - T_kink) < 2 and abs(kink_high[0] - T_kink) < 2

# --- neglected: second-shell Coulomb binding and Debye-Hueckel screening ---
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm
r_second, r_third = np.sqrt(11) / 4 * a_lat, np.sqrt(19) / 4 * a_lat
E_second = 2 * coulomb / (eps_r * r_second)


def extended_balance(v, T):
    c = x / 2
    bjerrum = coulomb / (eps_r * kB * T)
    kappa = np.sqrt(4 * np.pi * bjerrum * cation_density * (4 * v + x))
    K = assoc_K(T) + 12 * np.exp(E_second / (kB * T))
    return (np.log(c - v) - np.log(v) - np.log(x - c + v) - np.log(K)
            + 2 * bjerrum * kappa / (1 + kappa * r_third))


def extended_free(T):
    return brentq(extended_balance, 1e-12, x / 2 * (1 - 1e-9), args=(T,), xtol=1e-17)


def extended_slope(T):
    h = 1e-3 / T
    dln = np.log(extended_free(1 / (1 / T + h))) - np.log(extended_free(1 / (1 / T - h)))
    return Em - kB * dln / (2 * h)


v_grid = np.geomspace(1e-10, x / 2 * (1 - 1e-6), 4000)
for T in np.linspace(T_cold, T_hot, 11):
    signs = np.sign(extended_balance(v_grid, T))
    assert np.count_nonzero(np.diff(signs)) == 1       # one state only, no jump
ext = [extended_slope(T) for T in (T_cold, T_mid, T_hot)]
assert ext[0] > ext[1] > ext[2] > Em

# --- neglected: electrons from reduction in air (rough inputs) ---
H_red, S_red, mu_el, p_oxygen = 4.7, 1.4e-3, 5e-3, 0.21
K_red = np.exp(S_red / kB - H_red / (kB * T_hot))
n_el = np.sqrt(K_red / (free_vac(T_hot) * np.sqrt(p_oxygen)))
sigma_el = n_el * cation_density * 1e21 * sc.e * mu_el

# --- neglected: slow release from pairs at low temperature ---
escape_time = np.exp((Em + Ea) / (kB * T_cold)) / (3 * nu)
T_freeze = (Em + Ea) / (kB * np.log(3 * nu * 100.0))

heat_T = np.linspace(300, 2000, 3401)
heat_C = excess_heat(heat_T)
peak = heat_C.argmax()

print(f"Inputs: dopant fraction x = {x} per cation, vacancies c = {x/2} per cation")
print(f"Inputs: Em = {Em:.2f} eV, Ea = {Ea:.2f} eV")
print(f"Inputs: lattice constant {a_lat} nm, jump {jump:.4f} nm, attempt rate {nu:.1e} 1/s")
print(f"Cation density: {cation_density*1e21:.3e} 1/cm3")
for T in (T_cold, T_mid, T_hot):
    print(f"T = {T:.0f} K: K = {assoc_K(T):.4g}, y = {assoc_K(T)*x/2:.4g}, "
          f"free fraction = {free_vac(T)/(x/2):.4f}")
    print(f"   D = {diffusivity_cm2(T):.3e} cm2/s, sigma = {sigma(T):.3e} S/cm, "
          f"q = {turned_fraction(T):.3f}, slope = {slope_general(T):.3f} eV")
print(f"Bend midpoint: {bend_T(x):.1f} K; 10 % turned at {1/u10:.0f} K, 90 % at {1/u90:.0f} K")
print(f"Width in 1/T: {width_formula*1e3:.3f} per 1000 K; times Ea/k: {width_formula*Ea/kB:.3f}")
for dop in (x / 2, 2 * x):
    print(f"Bend midpoint for x = {dop:.3f}: {bend_T(dop):.1f} K")
for T in (300.0, T_cold, T_hot):
    print(f"Conductivity gain on doubling x at {T:.0f} K: factor {sigma(T,2*x)/sigma(T):.3f}")
print(f"Slope at 300 K, trivalent: {slope_general(300.0):.3f} eV; "
      f"divalent, same c and Ea: {slope_general(300.0,x/2,1.0):.3f} eV")
print(f"Canonical sum against formulas: free vacancies within {100*worst_v:.2f} %, "
      f"slopes within {1000*worst_slope:.2f} meV")
print(f"Lattice with trap, 700 K: D/D0 = {D_ratio:.4f}, free fraction = {lattice_free:.4f}")
print(f"Two-line fit 500-1000 K: break {full[0]:.0f} K, slopes {full[2]:.3f} eV (hot), "
      f"{full[3]:.3f} eV (cold)")
print(f"   largest misfit of sigma*T: {100*np.expm1(full[1]):.2f} %")
print(f"Smooth curve, fitted break: {low_win[0]:.0f} K (500-800 K), "
      f"{high_win[0]:.0f} K (650-1000 K)")
print(f"True kink at {T_kink:.0f} K, fitted break: {kink_low[0]:.0f} K (500-800 K), "
      f"{kink_high[0]:.0f} K (650-1000 K)")
print(f"Excess heat capacity: peak {heat_C[peak]:.4f} J/(mol K) at {heat_T[peak]:.0f} K; "
      f"classical lattice 9R = {9*R:.1f} J/(mol K)")
print(f"Heat to split all pairs: {Ea*x/2*sc.e*sc.N_A:.1f} J/mol of oxide")
print(f"Rough permittivity {eps_r:.0f}; second shell at {r_second:.3f} nm, "
      f"Coulomb binding {E_second:.3f} eV")
for T, s in zip((T_cold, T_mid, T_hot), ext):
    print(f"With second shell and screening, {T:.0f} K: free fraction "
          f"{extended_free(T)/(x/2):.4f}, slope {s:.3f} eV")
print(f"Vacancies that neighbouring dopant pairs could hold: at most {100*12*x:.1f} %")
print(f"Rough reduction inputs: {H_red} eV, {S_red*1e3:.1f} meV/K, electron mobility "
      f"{mu_el} cm2/Vs, oxygen {p_oxygen} atm")
print(f"Electronic over ionic conductivity at {T_hot:.0f} K in air: "
      f"{100*sigma_el/sigma(T_hot):.1f} %")
print(f"Escape time from a pair at {T_cold:.0f} K: {escape_time*1e3:.2f} ms; "
      f"reaches 100 s at {T_freeze:.0f} K")
print("no test failed")
```

Running it gives:

```
Inputs: dopant fraction x = 0.002 per cation, vacancies c = 0.001 per cation
Inputs: Em = 0.65 eV, Ea = 0.40 eV
Inputs: lattice constant 0.541 nm, jump 0.2705 nm, attempt rate 1.0e+13 1/s
Cation density: 2.526e+22 1/cm3
T = 500 K: K = 4.304e+04, y = 43.04, free fraction = 0.0222
   D = 2.054e-09 cm2/s, sigma = 1.715e-08 S/cm, q = 0.957, slope = 1.033 eV
T = 750 K: K = 1950, y = 1.95, free fraction = 0.2852
   D = 3.137e-07 cm2/s, sigma = 2.242e-05 S/cm, q = 0.617, slope = 0.897 eV
T = 1000 K: K = 414.9, y = 0.4149, free fraction = 0.6009
   D = 3.877e-06 cm2/s, sigma = 4.377e-04 S/cm, q = 0.347, slope = 0.789 eV
Bend midpoint: 840.7 K; 10 % turned at 1695 K, 90 % at 559 K
Width in 1/T: 1.199 per 1000 K; times Ea/k: 5.565
Bend midpoint for x = 0.001: 746.9 K
Bend midpoint for x = 0.004: 961.4 K
Conductivity gain on doubling x at 300 K: factor 1.000
Conductivity gain on doubling x at 500 K: factor 1.022
Conductivity gain on doubling x at 1000 K: factor 1.509
Slope at 300 K, trivalent: 1.050 eV; divalent, same c and Ea: 0.849 eV
Canonical sum against formulas: free vacancies within 0.86 %, slopes within 0.62 meV
Lattice with trap, 700 K: D/D0 = 0.1428, free fraction = 0.1405
Two-line fit 500-1000 K: break 693 K, slopes 0.859 eV (hot), 0.996 eV (cold)
   largest misfit of sigma*T: 5.99 %
Smooth curve, fitted break: 637 K (500-800 K), 791 K (650-1000 K)
True kink at 720 K, fitted break: 720 K (500-800 K), 720 K (650-1000 K)
Excess heat capacity: peak 0.0561 J/(mol K) at 756 K; classical lattice 9R = 74.8 J/(mol K)
Heat to split all pairs: 38.6 J/mol of oxide
Rough permittivity 25; second shell at 0.449 nm, Coulomb binding 0.257 eV
With second shell and screening, 500 K: free fraction 0.0938, slope 0.913 eV
With second shell and screening, 750 K: free fraction 0.4558, slope 0.785 eV
With second shell and screening, 1000 K: free fraction 0.6795, slope 0.725 eV
Vacancies that neighbouring dopant pairs could hold: at most 2.4 %
Rough reduction inputs: 4.7 eV, 1.4 meV/K, electron mobility 0.005 cm2/Vs, oxygen 0.21 atm
Electronic over ionic conductivity at 1000 K in air: 1.3 %
Escape time from a pair at 500 K: 1.28 ms; reaches 100 s at 342 K
no test failed
```
